**Double-sampled 1/f noise: spectral integral, asymptote and trap model**

For one-sided noise K/f behind a one-pole filter of corner f_c, the difference of two samples a time T apart has variance 2K[ln a + γ + r(a)], with a = 2πf_cT, γ Euler's constant and |r(a)| ≤ 9/(4a²). The program asserts that direct quadrature of the spectral definition agrees with a closed form, obeys this bound, and equals a time-domain sum over two-state traps. It also asserts the harmonic-sum and cosine-integral values of γ, the covariance of a single trap, and the white-noise formula. For K = 400 µV², f_c = 1 MHz and T = 2 µs, quadrature gives 2481 µV² and the asymptote 2487 µV². Simulated devices with Poisson-distributed traps, all given the same gate-voltage step q/C, reproduce the mean variance and the relative spread of 0.53 predicted for equal steps. In a real follower, which works in saturation, the step varies along the channel and the spread can differ. The output also sizes thermal noise, a spectral exponent other than 1, the finite range of trap rates, temperature and incomplete settling.

## Check in Python

```python
# Result under test: one-sided noise density K/f, one-pole filter of corner fc,
# difference of two samples a time T apart. With a = 2 pi fc T,
#   variance = 2 K I(a),  I(a) = ln(a) + Euler's constant + r(a),
#   |r(a)| <= 9/(4 a^2), so variance - 2K[ln(a) + Euler] -> 0 for large a.
# Frequencies are in MHz and times in us inside the integrals.
# Trap picture: rho = trap relaxation rate / (2 pi fc); a trap of unit variance
# contributes 2 G(rho, a) to the variance of the filtered difference.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import expi, exp1

EULER = np.euler_gamma


def sampled_variance(spectrum, fc, T):
    """Variance of the filtered difference, from its spectral definition."""
    def filtered(f):
        return spectrum(f) / (1 + (f / fc)**2)
    low = quad(lambda f: 4 * np.sin(np.pi * f * T)**2 * filtered(f),
               0, fc, limit=400, epsabs=1e-11)[0]
    steady = quad(lambda f: 2 * filtered(f), fc, np.inf, epsabs=1e-11)[0]
    wave = quad(lambda f: 2 * filtered(f), fc, np.inf, weight='cos',
                wvar=2 * np.pi * T, epsabs=1e-10, limit=400)[0]
    return low + steady - wave


def closed_I(a):
    return (np.log(a) + EULER
            - 0.5 * (np.exp(-a) * expi(a) - np.exp(a) * exp1(a)))


def trap_G(rho, a):
    return (1 / (1 + rho)
            - (np.exp(-rho * a) - rho * np.exp(-a)) / (1 - rho**2))


def trap_integral(a, power=1, lo=-35.0, hi=35.0):
    """Integral of G**power over ln(rho), split at the removable point."""
    edges = [lo] + [e for e in (-8.0, -3.0, 0.0, 3.0, 8.0)
                    if lo < e < hi] + [hi]
    return sum(quad(lambda u: trap_G(np.exp(u), a)**power, p, q,
                    limit=200, epsabs=1e-12)[0]
               for p, q in zip(edges[:-1], edges[1:]))


# Euler's constant from harmonic numbers against the cosine integral
N = 100000
harmonic_euler = np.sum(1 / np.arange(1, N + 1)) - np.log(N) - 1 / (2 * N)
cos_euler = (quad(lambda t: (1 - np.cos(t)) / t, 0, 1)[0]
             - quad(lambda t: 1 / t, 1, np.inf, weight='cos', wvar=1,
                    epsabs=1e-10)[0])
assert abs(harmonic_euler - cos_euler) < 1e-7

# Total variation that enters the remainder bound
x = sp.symbols('x', positive=True)
h2 = sp.lambdify(x, sp.diff(x / (1 + x**2), x, 2), 'numpy')
h2_area = (quad(lambda y: abs(h2(y)), 0, np.sqrt(3))[0]
           + quad(lambda y: abs(h2(y)), np.sqrt(3), np.inf)[0])
assert abs(h2_area - 1.25) < 1e-7

# Spectral definition, closed form, bound and trap superposition
table = []
for fcT in (0.1, 0.3, 1.0, 2.0, 5.0, 10.0):
    a = 2 * np.pi * fcT
    fc_test = 1.7
    direct = sampled_variance(lambda f: 1 / f, fc_test, fcT / fc_test) / 2
    asymptote = np.log(a) + EULER
    assert abs(direct - closed_I(a)) < 1e-7
    assert abs(direct - asymptote) <= (1 + h2_area) / a**2
    assert abs(direct - trap_integral(a)) < 1e-7
    if fcT >= 5:
        scaled = (direct - asymptote) * a**2
        assert abs(scaled + 1 + 6 / a**2) < 200 / a**4 + 1e-3
    table.append((fcT, direct, asymptote))

# Two-state trap: covariance from its rate equation
capture, emission, delay = 0.7, 1.9, 0.4
rates = np.array([[-capture, emission], [capture, -emission]])
p_full = capture / (capture + emission)
cov = p_full * (expm(rates * delay)[1, 1] - p_full)
assert abs(cov - p_full * (1 - p_full)
           * np.exp(-(capture + emission) * delay)) < 1e-12


def lorentzian(f, rate):
    return 4 * rate / (rate**2 + (2 * np.pi * f)**2)


# A single filtered trap, spectrum against time domain
for rate in (0.4, 3.0, 20.0):
    spectral = sampled_variance(lambda f: lorentzian(f, rate), 1.0, 0.8)
    timed = 2 * trap_G(rate / (2 * np.pi), 2 * np.pi * 0.8)
    assert abs(spectral - timed) < 1e-7
# Traps uniform in the logarithm of rate give 1/f
for f in (0.2, 3.0):
    total = sum(quad(lambda u: lorentzian(f, np.exp(u)), p, q)[0]
                for p, q in ((-30, 0), (0, 5), (5, 35)))
    assert abs(total * f - 1) < 1e-7

# Worked example: rough values for a pixel source follower
density_1Hz = 20.0                 # uV/sqrt(Hz)
K = density_1Hz**2                 # uV^2
fc, T = 1.0, 2.0                   # MHz, us
width, length, t_ox = 0.5, 1.0, 7.0   # um, um, nm
eps_ox, temp, gm = 3.9, 300.0, 50.0   # -, K, uS
a = 2 * np.pi * fc * T
I_exact = sampled_variance(lambda f: 1 / f, fc, T) / 2
I_asym = np.log(a) + EULER
var_exact, var_asym = 2 * K * I_exact, 2 * K * I_asym
assert abs(var_asym / var_exact - 1) < 0.01

# Thermal noise of the channel through the same circuit
white = 4 * const.k * temp * (2 / 3) / (gm * 1e-6)      # V^2/Hz
white_var = white * 1e12 * 1e6 * sampled_variance(lambda f: 1.0, fc, T)
white_formula = white * 1e12 * np.pi * fc * 1e6 * (1 - np.exp(-a))
assert abs(white_var / white_formula - 1) < 1e-7

# Trap number behind K and its consequences, if every trap shifts the gate
# voltage by q/C; in a saturated follower the step varies along the channel
area = width * length * 1e-12                           # m^2
C_gate = eps_ox * const.epsilon_0 * area / (t_ox * 1e-9)
step = const.e / C_gate * 1e6                           # uV
n_eff = K / step**2
barrier, mass_ratio = 3.1, 0.42                         # eV, -
decay = const.hbar / (2 * np.sqrt(2 * mass_ratio * const.m_e
                                  * barrier * const.e))
kT_eV = const.k * temp / const.e
trap_density = n_eff / (decay * area * kT_eV) * 1e-6    # cm^-3 eV^-1
M2 = trap_integral(a, power=2)
spread = np.sqrt(M2 / (6 * n_eff * I_exact**2))

# Random devices with Poisson-distributed traps test mean and spread
rng = np.random.default_rng(7)
devices, half_E, half_u = 40000, 10.0, 10.0
counts = rng.poisson(n_eff * 4 * half_E * half_u, devices)
total = counts.sum()
owner = np.repeat(np.arange(devices), counts)
occ = 1 / (1 + np.exp(rng.uniform(-half_E, half_E, total)))
rho = np.exp(rng.uniform(-half_u, half_u, total))
each = 2 * step**2 * occ * (1 - occ) * trap_G(rho, a)
device_var = np.bincount(owner, weights=each, minlength=devices)
mc_spread = device_var.std() / device_var.mean()
assert abs(device_var.mean() / var_exact - 1) < 0.02
assert abs(mc_spread / spread - 1) < 0.05


def exponent_ratio(beta, anchor):
    """Variance for f**(-beta), equal to K/f at the anchor, over K/f value."""
    changed = sampled_variance(lambda f: (f / anchor)**(1 - beta) / f, fc, T)
    return changed / (2 * I_exact)


# Finite range of trap rates: shares of the variance outside it
omega_c = 2 * np.pi * fc * 1e6
tau_fast, tau_slow = 1e-10, 1.0                         # s
fast_share = trap_integral(a, lo=np.log(1 / (omega_c * tau_fast))) / I_exact
slow_share = trap_integral(a, hi=np.log(1 / (omega_c * tau_slow))) / I_exact
assert 0 < fast_share < 0.01 and 0 < slow_share < 0.01
hot = const.zero_Celsius + 60

print("Euler's constant, harmonic sum: %.7f" % harmonic_euler)
print("Euler's constant, cosine integral: %.7f" % cos_euler)
print("Integral of |h''|: %.6f" % h2_area)
print("Columns: fc*T, I by quadrature, ln(a)+Euler, difference")
for fcT, direct, asymptote in table:
    print("  %5.1f  %9.6f  %9.6f  %10.6f"
          % (fcT, direct, asymptote, direct - asymptote))
print("Input density at 1 Hz: %.1f uV/sqrt(Hz)" % density_1Hz)
print("K: %.1f uV^2" % K)
print("Corner fc: %.1f MHz; sample spacing T: %.1f us" % (fc, T))
print("a = 2 pi fc T: %.4f" % a)
print("ln(a): %.4f" % np.log(a))
print("I by quadrature: %.5f; asymptote: %.5f" % (I_exact, I_asym))
print("I from trap superposition: %.5f" % trap_integral(a))
print("Variance, quadrature: %.1f uV^2" % var_exact)
print("Variance, asymptote: %.1f uV^2" % var_asym)
print("Asymptote error: %.3f %%" % (100 * (var_asym / var_exact - 1)))
print("rms, quadrature: %.2f uV" % np.sqrt(var_exact))
print("rms, asymptote: %.2f uV" % np.sqrt(var_asym))
print("Variance added by doubling T: %.1f uV^2"
      % (2 * K * (closed_I(2 * a) - closed_I(a))))
print("2 K ln 2: %.1f uV^2" % (2 * K * np.log(2)))
print("Gate width, length: %.1f, %.1f um" % (width, length))
print("Oxide thickness: %.1f nm; relative permittivity: %.1f"
      % (t_ox, eps_ox))
print("Temperature: %.0f K; transconductance: %.0f uS" % (temp, gm))
print("Thermal density: %.2f nV/sqrt(Hz)" % (np.sqrt(white) * 1e9))
print("Thermal variance: %.1f uV^2" % white_var)
print("Thermal / 1/f variance: %.3f" % (white_var / var_exact))
print("rms with thermal noise: %.2f uV" % np.sqrt(var_exact + white_var))
print("Gate-oxide capacitance: %.3f fF" % (C_gate * 1e15))
print("Gate-voltage step q/C, assumed for every trap: %.2f uV" % step)
print("Weighted traps per e-fold of rate n: %.4f" % n_eff)
print("Barrier: %.1f eV; tunnelling mass: %.2f m_e"
      % (barrier, mass_ratio))
print("Tunnelling decay length: %.4f nm" % (decay * 1e9))
print("Implied trap density for equal steps q/C: %.2e cm^-3 eV^-1" % trap_density)
print("Integral of G^2: %.4f" % M2)
print("Relative spread of variance, formula: %.3f" % spread)
print("Relative spread, %d random devices: %.3f" % (devices, mc_spread))
print("Random-device mean / quadrature: %.4f"
      % (device_var.mean() / var_exact))
print("Share of devices above twice the mean variance: %.3f"
      % np.mean(device_var > 2 * device_var.mean()))
for beta in (0.9, 1.1):
    print("Exponent %.1f, variance ratio, fixed at 1 Hz: %.3f"
          % (beta, exponent_ratio(beta, 1e-6)))
    print("Exponent %.1f, variance ratio, fixed at 100 kHz: %.3f"
          % (beta, exponent_ratio(beta, 0.1)))
print("Share from traps faster than %.1e s: %.2e" % (tau_fast, fast_share))
print("Share from traps slower than %.1f s: %.2e" % (tau_slow, slow_share))
print("Variance ratio 60 C to 300 K if K is proportional to T: %.3f"
      % (hot / temp))
print("Unsettled fraction of a signal step: %.2e" % np.exp(-a))
print("all assertions hold")
```

Printed output:

```
Euler's constant, harmonic sum: 0.5772157
Euler's constant, cosine integral: 0.5772157
Integral of |h''|: 1.250000
Columns: fc*T, I by quadrature, ln(a)+Euler, difference
    0.1   0.286880   0.112508    0.174372
    0.3   1.055408   1.211120   -0.155712
    1.0   2.384469   2.415093   -0.030624
    2.0   3.101622   3.108240   -0.006618
    5.0   4.023511   4.024531   -0.001020
   10.0   4.717424   4.717678   -0.000254
Input density at 1 Hz: 20.0 uV/sqrt(Hz)
K: 400.0 uV^2
Corner fc: 1.0 MHz; sample spacing T: 2.0 us
a = 2 pi fc T: 12.5664
ln(a): 2.5310
I by quadrature: 3.10162; asymptote: 3.10824
I from trap superposition: 3.10162
Variance, quadrature: 2481.3 uV^2
Variance, asymptote: 2486.6 uV^2
Asymptote error: 0.213 %
rms, quadrature: 49.81 uV
rms, asymptote: 49.87 uV
Variance added by doubling T: 558.5 uV^2
2 K ln 2: 554.5 uV^2
Gate width, length: 0.5, 1.0 um
Oxide thickness: 7.0 nm; relative permittivity: 3.9
Temperature: 300 K; transconductance: 50 uS
Thermal density: 14.86 nV/sqrt(Hz)
Thermal variance: 694.0 uV^2
Thermal / 1/f variance: 0.280
rms with thermal noise: 56.35 uV
Gate-oxide capacitance: 2.467 fF
Gate-voltage step q/C, assumed for every trap: 64.96 uV
Weighted traps per e-fold of rate n: 0.0948
Barrier: 3.1 eV; tunnelling mass: 0.42 m_e
Tunnelling decay length: 0.0855 nm
Implied trap density for equal steps q/C: 8.57e+16 cm^-3 eV^-1
Integral of G^2: 1.5550
Relative spread of variance, formula: 0.533
Relative spread, 40000 random devices: 0.534
Random-device mean / quadrature: 0.9995
Share of devices above twice the mean variance: 0.048
Exponent 0.9, variance ratio, fixed at 1 Hz: 3.518
Exponent 0.9, variance ratio, fixed at 100 kHz: 1.112
Exponent 1.1, variance ratio, fixed at 1 Hz: 0.287
Exponent 1.1, variance ratio, fixed at 100 kHz: 0.908
Share from traps faster than 1.0e-10 s: 2.03e-04
Share from traps slower than 1.0 s: 5.94e-07
Variance ratio 60 C to 300 K if K is proportional to T: 1.110
Unsettled fraction of a signal step: 3.49e-06
all assertions hold
```
